**Symmetric Huang scattering from a relaxed lattice, compared with the elastic-dipole formula**

Near a reflection $\mathbf G$, the diffuse intensity per defect averaged over $\mathbf G\pm\mathbf q$ tends to $[\mathbf G\cdot\mathsf D^{-1}P\mathbf q/\Omega]^2$ in units of $f^2$, where $P$ is the elastic dipole, $D_{ik}=C_{ijkl}q_jq_l$, $\Omega$ is the atomic volume and $f$ the atomic scattering factor. The program relaxes an fcc lattice with rough elastic constants of silver under explicit forces and sums the scattering over all displaced atoms without linearizing the phases. It asserts agreement with the formula for an expanding interstitial, a contracting vacancy and a dipole of low symmetry, as well as the quadratic dependence on $P$ and the opposite asymmetries of the two defects. At the smallest $q$, reversing $P$ changes the symmetric intensity by 0.2 %, and doubling $P$ multiplies it by 3.996. In a random ensemble of opposite dipoles the mean intensity is 1.007 times the sum of the single-defect intensities, so the signals do not cancel. Further assertions cover the loss of Bragg amplitude, a chain with two atoms per cell, the relaxation volume of a defect in a free elastic sphere, and the mean energy of a phonon mode. The output also shows that, at the smallest $q$, thermal diffuse scattering exceeds the example's defect signal by a factor of about 125 at 300 K and 2.9 at 4 K.

## Program and output

```python
# RESULT UNDER TEST: close to a reflection G the diffuse intensity of dilute
# random point defects, averaged over G+q and G-q, tends to
#     S = [ G . D(q)^-1 P q / Omega ]^2   per defect, in units of f^2,
# so it is quadratic in the elastic dipole P and blind to its sign.
# D_ik = C_ijkl q_j q_l, Omega = atomic volume, f = atomic scattering factor.
# Independent road: an fcc lattice relaxed under explicit forces, whose
# scattering amplitude is summed over all displaced atoms without linearizing.
import numpy as np
import sympy as sp
from scipy import constants as const

eV, kB, hbar = const.e, const.k, const.hbar
nm = 1e-9

# Rough typical values for silver
a = 0.409 * nm
C11, C12, C44 = 124e9, 93e9, 46e9
mass = 107.9 * const.atomic_mass
volume_int, volume_vac = 1.5, -0.25      # relaxation volumes / Omega
half_split = 0.3 * a                     # dumbbell half separation, along z
conc_int = 1e-5
Omega = a**3 / 4
bulk = (C11 + 2 * C12) / 3

cell = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
recip = 2 * np.pi * np.linalg.inv(cell).T
G = 2 * np.pi / a * np.array([4.0, 0, 0])
half = [(1, 0, 0), (0, 1, 0), (0, 0, 1), (1, -1, 0), (1, 0, -1), (0, 1, -1)]
neighbours = np.array(half + [tuple(-x for x in h) for h in half])

# Force constants that reproduce the three elastic constants at long waves
k_in = a * C11 / 4
k_out = a * C44 / 2 - k_in
k_mix = a * (C12 + C44) / 4


def coupling(h):
    e = np.rint(h @ cell / (a / 2))
    diagonal = np.where(np.abs(e) > 0.5, k_in, k_out)
    return np.diag(diagonal) + k_mix * (np.outer(e, e) - np.diag(e**2))


def dynamical(q):
    total = np.zeros(q.shape[:-1] + (3, 3))
    for h in neighbours:
        total += (1 - np.cos(q @ (h @ cell)))[..., None, None] * coupling(h)
    return total


def grid(N):
    return np.stack(np.meshgrid(*[np.arange(N)] * 3, indexing="ij"), axis=-1)


def relax(N, T):
    """Lattice sites, displacements and dipole for forces T R on neighbours."""
    n = grid(N)
    force = np.zeros((N, N, N, 3))
    dipole = np.zeros((3, 3))
    for h in neighbours:
        R = h @ cell
        force[tuple(h % N)] += T @ R
        dipole += np.outer(T @ R, R)
    D = dynamical(n @ recip / N)
    D[0, 0, 0] = np.eye(3)
    ft = np.fft.fftn(force, axes=(0, 1, 2))
    ft[0, 0, 0] = 0
    ut = np.linalg.solve(D, ft[..., None])[..., 0]
    u = np.fft.ifftn(ut, axes=(0, 1, 2)).real
    # force balance on every atom, checked in real space
    balance = force.copy()
    for h in neighbours:
        shifted = np.roll(u, tuple(-h), axis=(0, 1, 2))
        balance += (shifted - u) @ coupling(h)
    assert np.abs(balance).max() < 1e-8 * np.abs(force).max()
    return n @ cell, u, dipole


def elastic(q):
    return (C44 * (q @ q) * np.eye(3) + (C11 - C12 - 2 * C44) * np.diag(q**2)
            + (C12 + C44) * np.outer(q, q))


def linear_amplitude(vector, q, P):
    return -vector @ np.linalg.solve(elastic(q), P @ q) / Omega


def extra_vac(K):
    return -1.0


def extra_int(K):
    return 2 * np.cos(K[2] * half_split) - 1


def intensity(K, R, u, extra):
    return abs(np.exp(1j * ((R + u) @ K)).sum() + extra(K))**2


def sym_and_asym(q, R, u, extra):
    plus = intensity(G + q, R, u, extra)
    minus = intensity(G - q, R, u, extra)
    return (plus + minus) / 2, (plus - minus) / (plus + minus)


# The lattice is stable and has the right long-wave limit
eigen = np.linalg.eigvalsh(dynamical(grid(12) @ recip / 12)).reshape(-1, 3)
assert eigen[1:].min() > 0
q_small = np.array([0.3, 0.2, -0.1]) * 0.1 / a
lat, con = dynamical(q_small), Omega * elastic(q_small)
assert np.abs(lat - con).max() < 1e-3 * np.abs(con).max()

# Single defects: u_unit belongs to a relaxation volume of +Omega
N = 64
T_unit = bulk * Omega / (2 * a**2) * np.eye(3)
R, u_unit, P_unit = relax(N, T_unit)
assert np.allclose(P_unit, bulk * Omega * np.eye(3), atol=1e-9 * bulk * Omega)
q_one = np.array([0, 1, 1]) @ recip / N          # parallel to G
steps = (1, 2, 4)
table, loss, even_part = {}, {}, {}
species = {"int": (volume_int, extra_int), "vac": (volume_vac, extra_vac)}
for name, (vol, extra) in species.items():
    u, P = vol * u_unit, vol * P_unit
    rows = []
    for m in steps:
        sym, asym = sym_and_asym(m * q_one, R, u, extra)
        rows.append((linear_amplitude(G, m * q_one, P)**2, sym, asym))
    table[name] = rows
    deviation = [r[1] / r[0] - 1 for r in rows]
    assert abs(deviation[0]) < 0.02
    # no term of relative order q in the symmetric part
    linear_term = abs(4 * deviation[0] - deviation[1]) / 2
    assert linear_term < 0.1 * abs(rows[0][2])
    # the antisymmetric part is of relative order q
    assert 1.5 < rows[1][2] / rows[0][2] < 2.5
    weight = 1 - np.cos(u @ G)
    loss[name] = weight.sum()
    A = linear_amplitude(G, q_one, P)
    B = (extra(G) - (weight * np.cos(R @ q_one)).sum()
         + linear_amplitude(q_one, q_one, P))
    even_part[name] = B
    predicted = 2 * A * B / (A**2 + B**2)
    assert abs(predicted / rows[0][2] - 1) < 0.1
assert table["int"][0][2] > 0 > table["vac"][0][2]

# Quadratic in P, blind to its sign, with the same defect atom removed
base = sym_and_asym(q_one, R, -0.25 * u_unit, extra_vac)[0]
flipped = sym_and_asym(q_one, R, 0.25 * u_unit, extra_vac)[0]
doubled = sym_and_asym(q_one, R, -0.50 * u_unit, extra_vac)[0]
assert abs(flipped / base - 1) < 0.02
assert abs(doubled / base / 4 - 1) < 0.02

# A dipole of low symmetry, several directions of q, both signs
shape = np.array([[1.0, 0.2, 0], [0.2, 0.7, 0], [0, 0, -0.4]])
R, u_low, P_low = relax(N, 0.5 * T_unit[0, 0] * shape)
worst_low = 0.0
for m in [(0, 1, 1), (1, 1, 1), (0, 0, 1), (1, 1, 2)]:
    q = np.array(m) @ recip / N
    expected = linear_amplitude(G, q, P_low)**2
    for sign in (1, -1):
        found = sym_and_asym(q, R, sign * u_low, extra_vac)[0]
        worst_low = max(worst_low, abs(found / expected - 1))
assert worst_low < 0.03

# Random ensemble with zero total dipole: intensities add, not amplitudes
M, pairs, runs = 20, 5, 1500
Rs, us, _ = relax(M, 0.5 * T_unit)
signs = np.array([1] * pairs + [-1] * pairs)
extras = [extra_int] * pairs + [extra_vac] * pairs
waves = [G + np.array(m) @ recip / M
         for m in [(0, 1, 1), (0, 0, 1), (0, 1, 0), (1, 1, 1)]]
separate = np.array([pairs * (intensity(K, Rs, us, extra_int)
                              + intensity(K, Rs, -us, extra_vac))
                     for K in waves])
all_K = np.array(waves + [G]).T
atom_extra = np.array([[e(K) for K in all_K.T] for e in extras])
rng = np.random.default_rng(7)
summed, bragg = np.zeros(len(waves)), 0.0
for _ in range(runs):
    flat = rng.choice(M**3, 2 * pairs, replace=False)
    sites = np.array(np.unravel_index(flat, (M, M, M))).T
    field = np.zeros_like(us)
    for s, site in zip(signs, sites):
        field += s * np.roll(us, tuple(site), axis=(0, 1, 2))
    wave = np.exp(1j * ((Rs + field).reshape(-1, 3) @ all_K))
    amp = wave.sum(axis=0) + (wave[flat] * atom_extra).sum(axis=0)
    summed += np.abs(amp[:-1])**2 / runs
    bragg += (amp[-1].real - M**3) / runs
ensemble_ratio = np.mean(summed / separate)
# statistical error of the mean is near 1.3 percent
assert abs(ensemble_ratio - 1) < 0.05
bragg_expected = (atom_extra[:, -1].sum()
                  - 2 * pairs * (1 - np.cos(us @ G)).sum())
bragg_ratio = bragg / bragg_expected
assert abs(bragg_ratio - 1) < 0.1

# Two atoms per cell: structure factor times the effective dipole
k1, k2, g, qc, Gc = 1.0, 2.5, 0.3, 0.01, 2 * np.pi   # cell length 1
basis = np.exp(1j * Gc * np.array([0, 0.25]))
chain = []
for q in (qc, -qc):
    off = k1 + k2 * np.exp(1j * q)
    matrix = np.array([[k1 + k2, -off], [-np.conj(off), k1 + k2]])
    chain.append(abs(Gc * basis @ np.linalg.solve(matrix, [-g, g]))**2)
P_chain, C_chain = g * k2 / (k1 + k2), k1 * k2 / (k1 + k2)
chain_expected = abs(basis.sum() * Gc * P_chain / (C_chain * qc))**2
assert abs(np.mean(chain) / chain_expected - 1) < 1e-3

# Relaxation volume: centre of dilatation in a sphere with a free surface
lam, mu, r, rad, p, slope = sp.symbols("lam mu r rad p slope", positive=True)
ur = p / (4 * sp.pi * (lam + 2 * mu) * r**2) + slope * r
stress = (lam + 2 * mu) * sp.diff(ur, r) + 2 * lam * ur / r
free = sp.solve(stress.subs(r, rad), slope)
# the symbol is positive, so the solver must find the expanding root
assert len(free) == 1
dV = 4 * sp.pi * rad**2 * ur.subs(slope, free[0]).subs(r, rad)
assert sp.simplify(dV - p / (lam + 2 * mu / 3)) == 0

# Concentrations with equal leading symmetric intensity
P_int, P_vac = volume_int * P_unit[0, 0], volume_vac * P_unit[0, 0]
conc_vac = conc_int * (P_int / P_vac)**2
total_int = conc_int * table["int"][0][1]
total_vac = conc_vac * table["vac"][0][1]
assert abs(total_int / total_vac - 1) < 0.02
strain_int = conc_int * P_int / bulk / (3 * Omega)
strain_vac = conc_vac * P_vac / bulk / (3 * Omega)

# Thermal diffuse scattering at the smallest q, longitudinal mode.
# The Debye-Waller factor is left out here and in the defect signal; it
# lowers both alike, so their ratio is unaffected.
q_len = np.linalg.norm(q_one)
quantum = hbar * q_len * np.sqrt(C11 * Omega / mass)


def mode_energy(T):
    return quantum / 2 / np.tanh(quantum / (2 * kB * T))


levels = np.arange(4000)
boltz = np.exp(-levels * quantum / (kB * 300))
level_sum = ((levels + 0.5) * quantum * boltz).sum() / boltz.sum()
assert abs(level_sum / mode_energy(300) - 1) < 1e-8
thermal = {T: mode_energy(T) * (G @ np.linalg.solve(elastic(q_one), G))
           / Omega for T in (300, 4)}

print(f"lattice parameter: {a/nm:.3f} nm")
print(f"C11, C12, C44: {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"bulk modulus: {bulk/1e9:.1f} GPa")
print(f"anisotropy 2 C44/(C11-C12): {2*C44/(C11-C12):.2f}")
print(f"atomic volume: {Omega/nm**3:.5f} nm^3")
print(f"reflection (400), |G|: {np.linalg.norm(G)/1e9:.2f} 1/nm")
print(f"relaxation volume int, vac: {volume_int}, {volume_vac} Omega")
print(f"dipole P int, vac: {P_int/eV:.2f}, {P_vac/eV:.2f} eV")
print(f"dumbbell half separation: {half_split/nm:.4f} nm")
print("per defect, q parallel to G, intensities in f^2:")
for name in table:
    for m, (lead, sym, asym) in zip(steps, table[name]):
        print(f"{name} q={m*q_len/1e9:.3f} 1/nm: formula {lead:.1f},"
              f" lattice {sym:.1f}, asymmetry {100*asym:.2f} %")
for name in table:
    print(f"{name}: L = {loss[name]:.3f}, even amplitude B at smallest q"
          f" = {even_part[name]:.3f} (units of f)")
print(f"P -> -P, symmetric intensity ratio: {flipped/base:.4f}")
print(f"P -> 2P, symmetric intensity ratio: {doubled/base:.4f}")
print(f"low-symmetry dipole, worst deviation: {100*worst_low:.2f} %")
print(f"random ensemble / sum of single defects: {ensemble_ratio:.3f}")
print(f"Bragg amplitude loss, ensemble / formula: {bragg_ratio:.3f}")
print(f"chain with basis / formula: {np.mean(chain)/chain_expected:.6f}")
print(f"atomic fraction int, vac: {conc_int:.2e}, {conc_vac:.2e}")
print(f"symmetric intensity per atom at smallest q, int, vac:"
      f" {total_int:.4f}, {total_vac:.4f} f^2")
print(f"lattice-parameter change int, vac:"
      f" {strain_int:.2e}, {strain_vac:.2e} (relative)")
print(f"overlap measure 2cL int, vac: {2*conc_int*loss['int']:.1e},"
      f" {2*conc_vac*loss['vac']:.1e}")
print(f"phonon energy at smallest q: {quantum/eV*1e3:.3f} meV")
for T in thermal:
    print(f"thermal diffuse at {T} K: {thermal[T]:.3f} f^2 per atom,"
          f" {thermal[T]/total_int:.1f} times the interstitial signal")
print("no test failed")
```

Running it gives:

```
lattice parameter: 0.409 nm
C11, C12, C44: 124, 93, 46 GPa
bulk modulus: 103.3 GPa
anisotropy 2 C44/(C11-C12): 2.97
atomic volume: 0.01710 nm^3
reflection (400), |G|: 61.45 1/nm
relaxation volume int, vac: 1.5, -0.25 Omega
dipole P int, vac: 16.55, -2.76 eV
dumbbell half separation: 0.1227 nm
per defect, q parallel to G, intensities in f^2:
int q=0.480 1/nm: formula 25600.0, lattice 25585.0, asymmetry 8.53 %
int q=0.960 1/nm: formula 6400.0, lattice 6372.6, asymmetry 15.19 %
int q=1.920 1/nm: formula 1600.0, lattice 1553.7, asymmetry 23.55 %
vac q=0.480 1/nm: formula 711.1, lattice 710.7, asymmetry -7.37 %
vac q=0.960 1/nm: formula 177.8, lattice 177.4, asymmetry -14.43 %
vac q=1.920 1/nm: formula 44.4, lattice 44.0, asymmetry -27.69 %
int: L = 6.985, even amplitude B at smallest q = -6.831 (units of f)
vac: L = 0.203, even amplitude B at smallest q = -0.983 (units of f)
P -> -P, symmetric intensity ratio: 1.0018
P -> 2P, symmetric intensity ratio: 3.9955
low-symmetry dipole, worst deviation: 1.06 %
random ensemble / sum of single defects: 1.007
Bragg amplitude loss, ensemble / formula: 1.000
chain with basis / formula: 1.000008
atomic fraction int, vac: 1.00e-05, 3.60e-04
symmetric intensity per atom at smallest q, int, vac: 0.2559, 0.2559 f^2
lattice-parameter change int, vac: 5.00e-06, -3.00e-05 (relative)
overlap measure 2cL int, vac: 1.4e-04, 1.5e-04
phonon energy at smallest q: 1.087 meV
thermal diffuse at 300 K: 32.001 f^2 per atom, 125.1 times the interstitial signal
thermal diffuse at 4 K: 0.733 f^2 per atom, 2.9 times the interstitial signal
no test failed
```
